\section*{Zero-energy edge states of a semi-infinite zigzag graphene sheet, part 2}

A graphene sheet ends in a straight zigzag edge along $x$. Each atom has one orbital, orbitals on different atoms are orthogonal, on-site energies are zero, and nearest neighbours are joined by $-t$ with $t>0$. We seek zero-energy states that decay into the sheet.

At edge wavevector $k$, with $-\pi<ka\le\pi$ and $a$ the lattice constant, the sheet is a chain $A_0,B_0,A_1,B_1,\dots$ starting at the edge atom $A_0$. The matrix element is $-tg$ between $A_n$ and $B_n$, and $-t$ between $B_n$ and $A_{n+1}$, with $g=2\cos(ka/2)$. Rows $n=0,1,\dots$ are $\sqrt3a/2$ apart. The operator $S$ reverses the sign on $B$ atoms, and $SHS=-H$.

The first derivation, a recursion between rows at $E=0$, gave $A_n=\sqrt{1-g^2}\,(-g)^n$, $B_n=0$ for $|g|<1$, that is, in the window $2\pi/3<|ka|\le\pi$. This is $1/(3a)$ states per unit edge length and spin.

The second derivation uses, for complex $z$ off the real axis,
\begin{equation}
G(z)=\langle A_0|(z-H)^{-1}|A_0\rangle .
\end{equation}
The components of $(z-H)^{-1}|A_0\rangle$ on $A_n$ and $B_n$ are $x_n$ and $y_n$, so $x_0=G$. $F(z)$ is the Green function at $B_0$ of the chain with $A_0$ removed. So far,
\begin{equation}
y_0=-tg\,F\,x_0 .
\label{eq:y0}
\end{equation}
\begin{equation}
G=\frac1{z-t^2g^2F}.
\label{eq:GF}
\end{equation}
\begin{equation}
F=\frac1{z-t^2G}.
\label{eq:FG}
\end{equation}
\begin{equation}
zt^2G^2-\left[z^2+t^2(1-g^2)\right]G+z=0 .
\label{eq:quad}
\end{equation}

The numerical example has $a=0.246$~nm, $t=2.7$~eV and $ka=0.75\pi$, so $g=0.7654$ and $1-g^2=0.4142$. In the closing table, $q$ is the distance of $k$ from the window start $2\pi/(3a)$, the decay length is $-\sqrt3\,a/(2\ln|g|)$, and the zero-energy share of an edge orbital is $1-g^2$ integrated over the window and divided by the zone length, $\sqrt3/\pi-1/3$.

\subsection{Choice of root and the pole at zero}

Put $z=i\eta$ with $\eta>0$. Because $S|A_0\rangle=|A_0\rangle$ and $SHS=-H$, replacing $H$ by $-H$ leaves $G$ unchanged. Averaging the two forms,
\begin{equation}
G(z)=\tfrac12\left\langle A_0\left|\frac1{z-H}+\frac1{z+H}\right|A_0\right\rangle
=\left\langle A_0\left|\frac{z}{z^2-H^2}\right|A_0\right\rangle .
\end{equation}
With $z^2=-\eta^2$ this becomes
\begin{equation}
P(\eta)\equiv i\eta\,G(i\eta)
=\left\langle A_0\left|\frac{\eta^2}{\eta^2+H^2}\right|A_0\right\rangle>0 .
\label{eq:P}
\end{equation}
The function $\eta^2/(\eta^2+E^2)$ equals one at $E=0$ and tends to zero for every other $E$ as $\eta\to0$. Since it never exceeds one, the limit may be taken under the spectral average, and $P(0^+)$ is the total weight of normalizable zero-energy states on the edge atom. A continuous spectrum that reaches $E=0$ adds nothing, because a single energy has no weight in it.

Insert $G=P/(i\eta)$ in (\ref{eq:quad}). The first term is $i\eta t^2\cdot(-P^2/\eta^2)=-it^2P^2/\eta$, the second is $+i[t^2(1-g^2)-\eta^2]P/\eta$, and the third is $i\eta$. Multiplying by $i\eta$ gives
\begin{equation}
t^2P^2-\left[t^2(1-g^2)-\eta^2\right]P-\eta^2=0 .
\end{equation}
The product of the two roots is $-\eta^2/t^2<0$, so one root is positive and the other negative. By (\ref{eq:P}) the positive one is needed:
\begin{equation}
P=\frac{t^2(1-g^2)-\eta^2+\sqrt{\left[t^2(1-g^2)-\eta^2\right]^2+4t^2\eta^2}}{2t^2}.
\label{eq:Psol}
\end{equation}
As $\eta\to0$ the square root tends to $t^2|1-g^2|$, and
\begin{equation}
P(0^+)=\frac{(1-g^2)+|1-g^2|}{2}=
\begin{cases}1-g^2,&|g|<1,\\[2pt]0,&|g|\ge1.\end{cases}
\label{eq:weight}
\end{equation}
At $|g|=1$ equation (\ref{eq:Psol}) gives $P\simeq\eta/t$ for small $\eta$, which vanishes, so the ends of the window are excluded here too.

A zero weight on $A_0$ rules out a bound state altogether. For $g\neq0$ every bond of the chain is non-zero, so the equations determine all amplitudes successively from $A_0$, and $A_0=0$ would make them all vanish. The case $g=0$ has $P(0^+)=1$: the edge atom is isolated, and the remaining atoms form pairs with energies $\pm t$.

The decay into the sheet also follows. The chain beginning at $A_1$ is driven by $y_0$ through the bond $-t$, so $x_1=-tG\,y_0$. With (\ref{eq:y0}),
\begin{equation}
\frac{x_1}{x_0}=t^2g\,FG=\frac{t^2g\,G}{z-t^2G}\ \longrightarrow\ -g ,
\end{equation}
because $|G|\to\infty$ as $z\to0$ when $|g|<1$. For the same reason $F\to0$ and $y_0/x_0\to0$. The same steps apply at every depth, which reproduces both the ratio $-g$ between rows and the empty $B$ sublattice.

The weight was computed directly for a ribbon of 200 rows with $\eta=10^{-6}t$, by solving the linear equations for $G$ without (\ref{eq:quad}):
\begin{center}
\begin{tabular}{ccc}
$ka/\pi$ & $|g|$ & weight on edge atom\\
0.30 & 1.782 & 0.0000\\
0.60 & 1.176 & 0.0000\\
0.70 & 0.908 & 0.1756\\
0.75 & 0.765 & 0.4142\\
0.90 & 0.313 & 0.9021\\
1.00 & 0.000 & 1.0000
\end{tabular}
\end{center}
All six agree with (\ref{eq:weight}) to within $10^{-5}$.

\subsection{What each derivation assumes}

Both derivations use the same chain, and so the same straight edge, single orbital and equal on-site energies. They differ in what they need beyond that.

The recursion fixes $E=0$ at the start and relies on the separation of the sublattices. It does not need identical rows. If the two bond strengths in row $n$ are $t_ng$ and $t_n'$, the equation at $B_n$ becomes $A_{n+1}=-(t_n/t_n')\,g\,A_n$, and the solution is a product of these ratios. The state keeps zero energy, and normalizability depends on how the product behaves at large depth. The method says nothing about states at other energies.

The closed equation (\ref{eq:quad}) needs identical rows, since (\ref{eq:FG}) equates the remainder of the chain with the whole. For rows that differ, the steps (\ref{eq:GF}) and (\ref{eq:FG}) are repeated row by row and give a continued fraction. The Green function holds at any energy. For $z\ne0$ the leading coefficient of (\ref{eq:quad}) is non-zero, so both roots stay finite and $G$ has no pole there. For $g\ne0$ the model therefore has no edge state at any energy except zero. The discriminant of (\ref{eq:quad}) factorizes,
\begin{equation}
\left[z^2+t^2(1-g^2)\right]^2-4t^2z^2
=\left[(z-t)^2-t^2g^2\right]\left[(z+t)^2-t^2g^2\right],
\end{equation}
and vanishes at $z=\pm t\pm tg$. These are the edges of the bulk bands, the inner pair lying at $\pm t\,|1-|g||$.

Both results belong to this termination. If the row $A_0$ is cut away, the outermost atoms are $B_0$ with one bond each, and the zero-energy condition at $A_{n+1}$ gives $B_{n+1}=-B_n/g$. The state is then normalizable for $|g|>1$, the complementary part of the zone.

\subsection{A second edge at finite distance}

Both derivations let the sheet extend without limit. As a simple model of a narrow graphene channel (without electron repulsion it has no band gap, since the two edge levels found below meet at $ka=\pi$), take a ribbon of $N$ rows whose opposite edge consists of atoms $B_{N-1}$. Use one trial state for each edge,
\begin{equation}
|L\rangle:\ A_n=c(-g)^n,\qquad |R\rangle:\ B_n=c(-g)^{N-1-n},
\end{equation}
with $c^2=(1-g^2)/(1-g^{2N})$. Acting on $|L\rangle$, $H$ gives zero at each $B_n$ except the last, where $A_N$ is missing:
\begin{equation}
(HL)_{B_{N-1}}=-tg\,c(-g)^{N-1}=tc(-g)^N .
\end{equation}
Hence $\langle R|H|L\rangle=tc^2(-g)^N$. The diagonal elements vanish, and to leading order in $|g|^N$
\begin{equation}
E\simeq\pm t\,|g|^N(1-g^2).
\label{eq:split}
\end{equation}
For $t=2.7$~eV, $ka=0.75\pi$ and $N=20$, a width of $4.12$~nm, this is $2.7\times0.00476\times0.4142$~eV, or $\pm5.32$~meV. Diagonalization also gives $\pm5.32$~meV. At this wavevector the splitting of $10.6$~meV is below the thermal energy of $25.9$~meV at 300~K. Closer to the end of the window it is not: it is $60$~meV at $ka=0.72\pi$ and $147$~meV at $ka=0.70\pi$. The estimate fails near the end of the window, where $|g|^N$ is no longer small.

\subsection{Second neighbours and repulsion}

Let $M$ be the matrix with element 1 between nearest neighbours, and let second neighbours be joined by the matrix element $s$. Two steps along bonds lead either back to the start, in as many ways as the atom has neighbours, or to a second neighbour, in one way. The second-neighbour matrix is therefore $M_2=M^2-D$, with $D$ the number of neighbours. This holds at the edge too, since a missing atom $B_{-1}$ would have joined $A_0$ only to other missing atoms. In the edge state $M\psi=0$, so the first-order energy is
\begin{equation}
s\langle M_2\rangle=-s\langle D\rangle=-s\left[2(1-g^2)+3g^2\right]=-s(2+g^2).
\end{equation}
A bulk state at the Dirac point has $M\psi=0$ and $D=3$, hence energy $-3s$. Relative to that level the edge state moves by
\begin{equation}
\Delta E=s(1-g^2).
\label{eq:s}
\end{equation}
The flat band acquires a width $|s|$ across the window. With the rough size $s=0.1$~eV the shift at $ka=0.75\pi$ is $41$~meV, and diagonalization of a 60-row ribbon gives the same figure. With equal on-site energies the direction of the shift follows the sign of $s$. This does not fix the direction at a real edge. Local-density levels of benzene, read in an orthogonal $\pi$ basis, give $s$ between $+0.19$~eV (STO-3G and 6-31G basis sets) and $+0.18$~eV (6-311G). A positive element of this size also arises from orthogonalizing orbitals that overlap. If $H=-tM$ and the overlap matrix is $1+\sigma M$, then $M\psi=0$ keeps the edge level exactly at the Dirac level. In the orthogonalized basis $\sigma=0.07$ gives $s\approx+0.20$~eV together with an on-site change of $-0.20$~eV on the edge atoms, and the two effects cancel. The second-order term vanishes: relative to the Dirac level the perturbation acts on $\psi$ as $s$ times the projector on the edge atoms, and bulk states at $\pm E$ have equal weights there, so their contributions cancel.

For the values of $s$ and $U$ used here, electron repulsion has the larger effect. A mean-field Hubbard calculation adds $U(n_{-\sigma}-\tfrac12)$ to the on-site energy of spin $\sigma$, where $n_{-\sigma}$ is the occupation by the opposite spin. It was iterated to self-consistency for the 20-row ribbon at half filling, with $U=2.7$~eV, $s=0$ and opposite spin polarization on the two edges. The edge atoms acquire a moment $n_\uparrow-n_\downarrow=0.275$ in size. The levels at $ka=0.75\pi$ split by $0.36$~eV, and the smallest gap on the grid of 40 wavevectors is $0.24$~eV. This last value depends on the grid: finer grids lower it by $0.01$~eV to $0.23$~eV, near $ka=0.70\pi$, and leave the moment, the splitting and the energy unchanged in the digits given. The energy lies $83$~meV per ribbon cell below that of the unpolarized solution. Other spin arrangements were not compared.

The size of the splitting can be traced. With one electron per atom, the edge atom has on-site energies $\mp U(n_\uparrow-n_\downarrow)/2$ for the two spins. Weighted by $1-g^2$, this separates the levels by $2.7\times0.275\times0.414=0.31$~eV. The remaining $0.05$~eV comes from the moments on deeper atoms: weighting all moments with the profile of the edge state gives $0.363$~eV, and the full value of $0.358$~eV lies $0.005$~eV below this first-order figure. The coupling between the edges enters in quadrature and adds less than $0.001$~eV at this $k$.

\subsection{The model beside a real graphene channel}

The values of $a$ and $t$ are typical of graphene. Those of $s$ and $U$ are rough. In the non-interacting model the edge levels of a neutral ribbon are half filled, so two edges can accept a further $2/(3a)=2.71$ electrons per nanometre of ribbon. Spread over $4.12$~nm this is $6.6\times10^{13}$~cm$^{-2}$, several times the density of roughly $10^{13}$~cm$^{-2}$ that a gate induces in a wide sheet. That comparison overstates the voltage needed, because fringe fields concentrate charge on a narrow ribbon. A classical conducting strip of this width on $300$~nm of SiO$_2$ ($\varepsilon_r=3.9$) takes this charge at about $19$~V, against about $900$~V for a wide sheet at the same density; the field next to the centre of the strip is then about $1.5$~V/nm. The count is that of a semi-infinite sheet. In the 20-row ribbon the levels near the end of the window are pushed away from zero, so that $2.25$ electrons per nanometre go into levels below $26$~meV and $2.70$ into levels below $0.2$~eV. Within that model a gate would have to supply at least this charge before the Fermi level could reach the second subband of the ribbon, which begins at $0.59$~eV. The neglect of repulsion is a large omission: in mean field, at neutrality and with $U=2.7$~eV, it replaces a level at zero by two levels $0.36$~eV apart, while the bulk gap at the same $k$ is $1.27$~eV. The splitting is $0.25$~eV for $U=2$~eV and $0.62$~eV for $U=4$~eV. At $U=2.7$~eV, with a smearing of $0.01$~eV, added electrons lower it to about $0.33$~eV at $10^{13}$~cm$^{-2}$ and to about $0.26$~eV at $3\times10^{13}$~cm$^{-2}$; a smearing of $0.026$~eV changes these values by less than $0.01$~eV, to $0.33$ and $0.25$~eV. At neutrality each level moves by $0.18$~eV, about as much as an edge on-site change of $0.5$~eV moves it ($0.20$~eV). Mean field leaves out correlation and spin fluctuations, so this figure indicates a size and is not a prediction for a device. The model also leaves out roughness and chemical alteration of the edge. A change $v$ of the on-site energy of the edge atoms shifts the level by $v(1-g^2)$ to first order, or $0.41\,v$ in the example. There the first-order value is too large by 2\% at $v=0.5$~eV and by 8\% at $v=1$~eV, and the level reaches the band edge at $v=t$. At $v=3$~eV no level is left in the gap, and an edge level lies at $4.80$~eV, just above the top of the bands at $4.77$~eV. Roughness removes the conservation of $k$ on which the window rests, and its effect is not estimated here.

\section*{Table of computed values}
\begin{verbatim}
lattice constant a = 0.246 nm, bond = 0.1420 nm
row spacing = 0.2130 nm, hopping t = 2.70 eV
window start 2pi/(3a) = 8.514 1/nm
window end pi/a = 12.771 1/nm
edge-atom zero-energy weight from the Green function:
  ka/pi = 0.30  |g| = 1.7820  weight = 0.0000
  ka/pi = 0.60  |g| = 1.1756  weight = 0.0000
  ka/pi = 0.70  |g| = 0.9080  weight = 0.1756
  ka/pi = 0.75  |g| = 0.7654  weight = 0.4142
  ka/pi = 0.90  |g| = 0.3129  weight = 0.9021
  ka/pi = 1.00  |g| = 0.0000  weight = 1.0000
zero modes per edge and spin, 12 edge cells: 3
zero modes per edge and spin, 13 edge cells: 4
example k = 9.578 1/nm (ka/pi = 0.75), g = 0.7654
  probability on A atom of row 0: 0.4142
  probability on A atom of row 1: 0.2426
  probability on A atom of row 2: 0.1421
  probability on A atom of row 3: 0.0833
  probability on A atom of row 4: 0.0488
total probability on B atoms below 1e-9: True
decay length: formula 0.7967 nm, from profile 0.7967 nm
distance from window start q = 1.064 1/nm, 1/q = 0.940 nm
bulk band edges at this k: +/- 0.634 eV
zero-energy share of edge orbital: numeric 0.2182
zero-energy share of edge orbital: formula 0.2180
edge states per length and spin = 1.355 1/nm
ribbon: 20 rows, width = 4.12 nm
ribbon level at k: numeric +/- 5.322 meV
ribbon level at k: formula +/- 5.321 meV
ribbon splitting at k = 10.64 meV
thermal energy at 300 K = 25.85 meV
charge to fill both edges, as sheet density = 6.58e+13 1/cm2
second-neighbour element s = 0.10 eV
shift from Dirac level, first order = 41.4 meV
shift from Dirac level, full diagonalization = 41.4 meV
on-site repulsion U = 2.70 eV (mean field)
mean-field edge moment (n_up - n_down) = 0.275
mean-field splitting at k = 0.358 eV
mean-field ribbon gap on k grid = 0.240 eV
energy gain per ribbon cell = 82.6 meV
\end{verbatim}
